# Seaton's Theorem: Threshold Quantum Defect and Coulomb Phase Shift, Tested on Sodium: a program that tests the result

```python
"""
Result under test (Seaton's theorem): for an electron in V = -1/r + W(r), W of
short range, pi * (quantum defect mu at threshold) = phase shift delta at k -> 0,
delta being measured relative to the regular Coulomb wave.
Hartree atomic units.  E = -1/(2 nu^2), nu = n - mu (bound); E = k^2/2 (free).
kappa = 1/nu for bound energies and i k for free ones; l = angular momentum.
Example: s levels in the exchange-only LDA Kohn-Sham potential of the ion Na+.
U(r) = r V(r); outside r = R_MATCH the potential is exactly -1/r.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import jv, yv, jvp, yvp
from scipy.constants import physical_constants
from pyscf import gto, dft

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
Z, N_CORE, R_MATCH, N = 11, 10, 12.0, 110

# ---------- Chebyshev collocation on [0, R_MATCH]; index 0 is R_MATCH ----------
x = np.cos(np.pi * np.arange(N + 1) / N)
sign = np.ones(N + 1)
sign[0] = sign[-1] = 2.0
sign *= (-1.0) ** np.arange(N + 1)
D = np.outer(sign, 1 / sign) / (x[:, None] - x[None, :] + np.eye(N + 1))
D -= np.diag(D.sum(axis=1))
D *= 2 / R_MATCH
D2 = D @ D
r = R_MATCH * (1 + x) / 2
r[-1] = 0.0
ri = r[1:-1]
weights = np.linalg.inv(D[:-1, :-1])[0]      # integral over [0, R_MATCH]


def core_orbitals(U, l, count):
    h = -0.5 * D2[1:-1, 1:-1] + np.diag(l * (l + 1) / (2 * ri**2) + U[1:-1] / ri)
    e, c = np.linalg.eig(h)
    order = np.argsort(e.real)[:count]
    squares = []
    for j in order:
        p = np.zeros(N + 1)
        p[1:-1] = c[:, j].real ** 2
        squares.append(p / (weights @ p[:-1]))
    return e.real[order], squares


def sodium_ion_potential():
    U = -1 - N_CORE * np.exp(-2 * r)
    for _ in range(150):
        es, ps = core_orbitals(U, 0, 2)
        ep, pp = core_orbitals(U, 1, 1)
        P = 2 * ps[0] + 2 * ps[1] + 6 * pp[0]
        Y = np.zeros(N + 1)                  # r times the Hartree potential
        Y[0] = N_CORE
        Y[1:-1] = np.linalg.solve(D2[1:-1, 1:-1],
                                  -P[1:-1] / ri - D2[1:-1, 0] * N_CORE)
        exchange = np.zeros(N + 1)
        exchange[1:-1] = -ri * (3 * P[1:-1] / (4 * np.pi**2 * ri**2)) ** (1 / 3)
        new = -Z + Y + exchange
        change = np.max(np.abs(new - U))
        U = 0.5 * U + 0.5 * new
        if change < 1e-8:
            return U, np.array([es[0], es[1], ep[0]])
    raise AssertionError("core not converged")


def gaussian_core(basis):
    """1s, 2s, 2p energies of Na+ in the same functional, Gaussian basis."""
    mol = gto.M(atom="Na 0 0 0", charge=1, spin=0, basis=basis, verbose=0)
    ks = dft.RKS(mol)
    ks.xc = "lda,"
    ks.grids.level = 4
    ks.kernel()
    assert ks.converged
    return ks.mo_energy[:3]


def inner(U, E):
    """Regular s solution u = r w, w(0) = 1: u and u' at R_MATCH, inner nodes."""
    a = np.diag(r) @ D2 + 2 * D + 2 * np.diag(E * r - U)
    a[0] = 0.0
    a[0, -1] = 1.0
    b = np.zeros(N + 1)
    b[0] = 1.0
    w = np.linalg.solve(a, b)
    return R_MATCH * w[0], w[0] + R_MATCH * (D[0] @ w), int(np.sum(w[:-1] * w[1:] < 0))


def decaying(nu, points=None):
    """Inward integration of the solution that dies out at large r."""
    far = 4 * nu**2 + 25 * nu
    grid = None if points is None else np.geomspace(far, R_MATCH, points)
    if grid is not None:
        grid[0], grid[-1] = far, R_MATCH
    s = solve_ivp(lambda q, y: [y[1], (1 / nu**2 - 2 / q) * y[0]], (far, R_MATCH),
                  [1.0, -np.sqrt(1 / nu**2 - 2 / far)], method="DOP853",
                  rtol=1e-10, atol=1e-12, t_eval=grid)
    return s.y


def bound_level(U, n, mu_guess):
    def mismatch(nu):
        u, du, _ = inner(U, -0.5 / nu**2)
        v = decaying(nu)[:, -1]
        return u * v[1] - du * v[0]
    nu = brentq(mismatch, n - mu_guess - 0.3, n - mu_guess + 0.3, xtol=1e-11)
    v = decaying(nu, 600)[0]
    nodes = inner(U, -0.5 / nu**2)[2] + int(np.sum(v[:-1] * v[1:] < 0))
    return nu, nodes


def direct_phase_shift(U, k):
    """Node-counted phase of u minus that of the Coulomb wave at large r."""
    def p(q):
        return np.sqrt(k * k + 2 / q)
    start = []
    for potential in (U, -np.ones(N + 1)):
        u, du, nodes = inner(potential, k * k / 2)
        start.append(np.pi * nodes + np.arctan2(p(R_MATCH) * u, du) % np.pi)
    end = 300 / k
    s = solve_ivp(lambda q, th: p(q) - np.sin(2 * th) / (2 * q**2 * p(q)**2),
                  (R_MATCH, end), start, method="DOP853", rtol=1e-11, atol=1e-10)
    th = s.y[:, -1]
    slope = -1 / (2 * end**2 * p(end)**3)
    th = th + np.angle((np.cos(th) + slope * np.sin(th) + 1j * np.sin(th))
                       * np.exp(-1j * th))
    return th[0] - th[1]


def matched_phase(u, du, F, dF, C, dC):
    """delta modulo pi from u = cos(delta) F + sin(delta) C."""
    return np.arctan(-(u * dF - du * F) / (u * dC - du * C))


# ---------- contour integrals for the Coulomb functions ----------
def integrand(kappa, q, l, power):
    def value(t):
        gap = t * t - kappa**2
        if abs(gap) < 1e-14:
            return mp.mpf(0)
        return (t**power * gap**l
                * mp.exp(q * t - (2 / kappa) * mp.atanh(kappa / t)))
    return value


def open_contour(kappa, q, l, power=0):
    c = max(1.4 * abs(kappa), mp.sqrt(2 / mp.mpf(q)))
    path = [-c - 45 / mp.mpf(q), -c, 1j * c, c]
    path += [kappa] if mp.im(kappa) == 0 else [abs(kappa), kappa]
    return q ** (l + 1) * mp.quad(integrand(kappa, q, l, power), path)


def loop(kappa, q, l):
    c = max(1.4 * abs(kappa), mp.sqrt(2 / mp.mpf(q)))
    total = mp.quad(integrand(kappa, q, l, 0), [-c, 1j * c, c, -1j * c, -c])
    return mp.re(q ** (l + 1) * total / 2j)


def same_ratio(a, b, tol):
    return abs((a[0] / b[0]) / (a[1] / b[1]) - 1) < tol


radii = (3.0, 7.0)
nu_t, k_t = mp.mpf("2.3"), mp.mpf(2)
for l in (0, 1):
    half = l + mp.mpf(1) / 2
    # bound energies: loop is regular, Im A is the loop, combination decays
    A = [open_contour(1 / nu_t, q, l) for q in radii]
    f = [loop(1 / nu_t, q, l) for q in radii]
    assert all(abs(mp.im(a) / b - 1) < 1e-7 for a, b in zip(A, f))
    assert same_ratio(f, [mp.whitm(nu_t, half, 2 * q / nu_t) for q in radii], 1e-7)
    dying = [b * mp.cos(mp.pi * nu_t) - mp.re(a) * mp.sin(mp.pi * nu_t)
             for a, b in zip(A, f)]
    assert same_ratio(dying, [mp.whitw(nu_t, half, 2 * q / nu_t) for q in radii], 1e-6)
    # free energies: H is outgoing, Im H carries the exponential factor
    H = [open_contour(1j * k_t, q, l) for q in radii]
    f = [loop(1j * k_t, q, l) for q in radii]
    out = [mp.whitw(1j / k_t, half, -2j * k_t * q) for q in radii]
    assert same_ratio(H, out, 1e-6)
    factor_found = f[0] / mp.im(H[0])
    factor_formula = 1 - mp.exp(-2 * mp.pi / k_t)
    assert abs(factor_found - factor_formula) < 1e-6
    # common threshold limit, with opposite first-order deviations
    q = 5.0
    z = np.sqrt(8 * q)
    limit = (2 ** (l + 0.5) * np.pi * np.sqrt(q)
             * (-yv(2 * l + 1, z) + 1j * jv(2 * l + 1, z)))
    below = complex(open_contour(mp.mpf("0.05"), q, l)) - limit
    above = complex(open_contour(mp.mpc(0, "0.05"), q, l)) - limit
    below2 = complex(open_contour(mp.mpf("0.025"), q, l)) - limit
    assert abs(below + above) < 0.05 * abs(below)
    assert abs(below / below2 - 4) < 0.2
    if l == 0:
        dev_below, dev_above = abs(below / limit), abs(above / limit)

# ---------- radial orbital solver on a bare nucleus of charge Z ----------
bare = -Z * np.ones(N + 1)
bare_e = np.append(core_orbitals(bare, 0, 2)[0], core_orbitals(bare, 1, 1)[0])
assert np.max(np.abs(bare_e + Z**2 / (2 * np.array([1, 2, 2])**2))) < 1e-5

# ---------- sodium ion potential, checked against Gaussian-basis runs ----------
# The dense uncontracted basis is the reference; the contracted one is shown
# only to see how far its fixed inner functions are off for this functional.
U_na, core_e = sodium_ion_potential()
dense = [[0, [0.15 * 2.2**j, 1.0]] for j in range(21)]
dense += [[1, [0.10 * 2.2**j, 1.0]] for j in range(14)]
dense_e = gaussian_core({"Na": dense})
contracted_e = gaussian_core("def2-qzvp")
assert np.max(np.abs(dense_e - core_e)) < 0.01, (core_e, dense_e, contracted_e)

# ---------- hydrogen: no defect ----------
nu_h, nodes_h = bound_level(-np.ones(N + 1), 4, 0.0)
assert abs(nu_h - 4) < 1e-7 and nodes_h == 3

# ---------- phase shifts above threshold ----------
ks_free = np.array([0.10, 0.15, 0.20, 0.30])
E_free = ks_free**2 / 2
delta = np.array([direct_phase_shift(U_na, k) for k in ks_free])
fit_free = np.polyfit(E_free, delta / np.pi, 3)

# zero-energy matching to Bessel functions; branch from the node-counted phase
u0, du0, _ = inner(U_na, 0.0)
z0, s0 = np.sqrt(8 * R_MATCH), np.sqrt(R_MATCH)
F0, C0 = s0 * jv(1, z0), -s0 * yv(1, z0)
dF0 = jv(1, z0) / (2 * s0) + np.sqrt(2) * jvp(1, z0)
dC0 = -yv(1, z0) / (2 * s0) - np.sqrt(2) * yvp(1, z0)
delta0 = matched_phase(u0, du0, F0, dF0, C0, dC0)
delta0 += np.pi * np.round((delta[0] - delta0) / np.pi)

# contour function H gives the same phase shift as direct integration
k_c = 0.8
H = complex(open_contour(mp.mpc(0, k_c), R_MATCH, 0))
dH = H / R_MATCH + complex(open_contour(mp.mpc(0, k_c), R_MATCH, 0, 1))
u, du, _ = inner(U_na, k_c**2 / 2)
delta_c = matched_phase(u, du, H.imag, dH.imag, H.real, dH.real)
delta_d = direct_phase_shift(U_na, k_c)
assert abs(np.sin(delta_c - delta_d)) < 1e-5

# ---------- bound s levels ----------
ns = np.arange(3, 12)
nus = []
for n in ns:
    nu, nodes = bound_level(U_na, n, delta0 / np.pi)
    assert nodes == n - 1
    nus.append(nu)
nus = np.array(nus)
mus, E_bound = ns - nus, -0.5 / nus**2
fit_bound = np.polyfit(E_bound[3:], mus[3:], 2)

# ---------- the theorem ----------
assert abs(fit_bound[-1] - fit_free[-1]) < 1e-5
assert abs(fit_bound[-1] - delta0 / np.pi) < 1e-5
assert abs(fit_bound[-2] - fit_free[-2]) < 2e-3

print(f"matching radius R = {R_MATCH:.1f} bohr")
print("Na+ core energies (hartree): radial, dense Gaussian, contracted def2-QZVP")
for name, e, g, c in zip(("1s", "2s", "2p"), core_e, dense_e, contracted_e):
    print(f"  {name}  {e:.4f}  {g:.4f}  {c:.4f}")
print(f"largest deviation from radial: dense {np.max(np.abs(dense_e - core_e)):.5f}, "
      f"contracted {np.max(np.abs(contracted_e - core_e)):.5f} hartree")
print(f"hydrogen check, n = 4: nu = {nu_h:.8f}")
print("bound s levels: n, E (hartree), nu, mu")
for n, e, nu, m in zip(ns, E_bound, nus, mus):
    print(f"  {n:2d}  {e:.7f}  {nu:.6f}  {m:.6f}")
print(f"3s binding energy = {-E_bound[0] * HARTREE_EV:.3f} eV")
print("free s waves: k (1/bohr), E (hartree), delta (rad), delta/pi")
for k, e, d in zip(ks_free, E_free, delta):
    print(f"  {k:.2f}  {e:.5f}  {d:.6f}  {d / np.pi:.6f}")
print(f"mu at threshold, quadratic fit in E to n = 6..11: {fit_bound[-1]:.7f}")
print(f"delta/pi at threshold, cubic in E through 4 k: {fit_free[-1]:.7f}")
print(f"delta/pi from zero-energy Bessel matching: {delta0 / np.pi:.7f}")
print(f"pi * mu at threshold = {np.pi * fit_bound[-1]:.6f} rad")
print(f"delta at threshold (Bessel) = {delta0:.6f} rad")
print(f"slope d mu/dE from below = {fit_bound[-2]:.5f} per hartree")
print(f"slope d(delta/pi)/dE from above = {fit_free[-2]:.5f} per hartree")
print(f"mu(3s) - mu(threshold) = {mus[0] - fit_bound[-1]:.6f}")
print(f"k = {k_c}: delta direct = {delta_d:.6f} rad")
print(f"k = {k_c}: delta from contour, plus multiple of pi = "
      f"{delta_c + np.pi * np.round((delta_d - delta_c) / np.pi):.6f} rad")
print(f"factor 1-exp(-2 pi/k), k = 2: contour {float(factor_found):.7f}, "
      f"formula {float(factor_formula):.7f}")
print(f"factor deficit exp(-2 pi/k) at k = 0.30: {np.exp(-2 * np.pi / 0.30):.2e}")
print(f"relative distance to threshold limit, l = 0, r = 5 bohr, |kappa| = 0.05: "
      f"below {dev_below:.5f}, above {dev_above:.5f}")
print("all tests passed")
```

It prints:

```
matching radius R = 12.0 bohr
Na+ core energies (hartree): radial, dense Gaussian, contracted def2-QZVP
  1s  -37.9228  -37.9228  -37.9743
  2s  -2.2818  -2.2818  -2.2855
  2p  -1.2790  -1.2790  -1.2834
largest deviation from radial: dense 0.00000, contracted 0.05150 hartree
hydrogen check, n = 4: nu = 4.00000000
bound s levels: n, E (hartree), nu, mu
   3  -0.2376024  1.450640  1.549360
   4  -0.0792265  2.512174  1.487826
   5  -0.0402964  3.522509  1.477491
   6  -0.0244038  4.526432  1.473568
   7  -0.0163598  5.528360  1.471640
   8  -0.0117278  6.529454  1.470546
   9  -0.0088179  7.530135  1.469865
  10  -0.0068709  8.530588  1.469412
  11  -0.0055043  9.530905  1.469095
3s binding energy = 6.465 eV
free s waves: k (1/bohr), E (hartree), delta (rad), delta/pi
  0.10  0.00500  4.607749  1.466692
  0.15  0.01125  4.603339  1.465288
  0.20  0.02000  4.597264  1.463354
  0.30  0.04500  4.580492  1.458016
mu at threshold, quadratic fit in E to n = 6..11: 1.4678299
delta/pi at threshold, cubic in E through 4 k: 1.4678287
delta/pi from zero-energy Bessel matching: 1.4678288
pi * mu at threshold = 4.611324 rad
delta at threshold (Bessel) = 4.611320 rad
slope d mu/dE from below = -0.22833 per hartree
slope d(delta/pi)/dE from above = -0.22861 per hartree
mu(3s) - mu(threshold) = 0.081530
k = 0.8: delta direct = 4.432513 rad
k = 0.8: delta from contour, plus multiple of pi = 4.432513 rad
factor 1-exp(-2 pi/k), k = 2: contour 0.9567861, formula 0.9567861
factor deficit exp(-2 pi/k) at k = 0.30: 8.02e-10
relative distance to threshold limit, l = 0, r = 5 bohr, |kappa| = 0.05: below 0.00673, above 0.00670
all tests passed
```
